**Fourier failure beneath a compact GaN hotspot**

The program computes F, the peak temperature rise from a relaxation-time phonon Boltzmann model divided by the Fourier value, for a Gaussian heater of full width at half maximum D. It compares F with the hand estimate 1/Σ(k_i/k)/(1 + Λ_i/D), where k_i is the conductivity carried by phonons of mean free path Λ_i and k is the total. It asserts that simulated three-dimensional phonon flights reproduce F at 100 nm; the output shows 8.79 ± 0.03 against 8.83. Further assertions compare the conductivity sum, the Fourier peak and the angular average with direct integrals, and F with its limiting laws for small and large heaters. The hand estimate is asserted to lie within a factor of two of F at seven sizes from 50 nm to 10 µm. The program also asserts that deleting all paths longer than D overshoots F at 50 and 100 nm, and that capping paths at 10 µm changes the rise at 100 nm by less than 5 %. In the uncapped model the excess over Fourier reaches 10 % at about 52 µm and 100 % at about 1.2 µm; with the cap these sizes become 6.6 µm and 0.64 µm.

## Numerical verification

```python
"""Failure of Fourier conduction under a compact hotspot in a GaN-like half-space.

Result under test: the peak rise is F times the Fourier value, where
  F = sqrt(2/pi) sigma Int_0^inf exp(-q^2 sigma^2/2) k q^2 R(q) dq,
  R = (Sum p A)^2 / Sum (C/tau)(1-A) + Sum p tau A / Ctot,
  A = arctan(q mfp)/(q mfp),  p = C/Ctot.
C: mode heat capacity, tau: relaxation time, mfp: mean free path,
k: conductivity, sigma: Gaussian source width, D: its full width at half maximum.
Hand estimate: F ~ 1 / Sum (k_i/k)/(1 + mfp_i/D).
The surface is specular and adiabatic (mirror image, doubled power).
"""
import numpy as np
from types import SimpleNamespace
from scipy.constants import hbar, k as kB
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf, gamma

TEMP = 300.0             # K
K_TARGET = 200.0         # W/(m K)
Q_ZONE = 1.1e10          # 1/m, radius of the spherical zone
DEFECT = 2e-45           # s^3, coefficient of omega^4 scattering
BRANCHES = ((8000.0, 1), (4000.0, 2))   # sound speed m/s, degeneracy
POWER = 1e-5             # W
CAP = 1e-5               # m, cap on long paths in the comparison sample
WIDTH = 2 * np.sqrt(2 * np.log(2))      # D / sigma

nodes, weights = np.polynomial.legendre.leggauss(300)
U, WU = (nodes + 1) / 2, weights / 2
nodes, weights = np.polynomial.legendre.leggauss(80)
ROOT_Z = 1.5 * (nodes + 1)              # z = q sigma = ROOT_Z**2, up to 9
Z = ROOT_Z**2
WZ = 1.5 * weights * 2 * ROOT_Z * np.sqrt(2 / np.pi) * np.exp(-Z**2 / 2)


def einstein(omega):
    x = hbar * omega / (kB * TEMP)
    return (x / (2 * np.sinh(x / 2)))**2


def pack(C, v, tau):
    mfp = v * tau
    ki = C * v * mfp / 3
    return SimpleNamespace(C=C, v=v, tau=tau, mfp=mfp, ki=ki,
                           k=ki.sum(), Ctot=C.sum())


def make_modes(b, cap=np.inf):
    theta = np.pi / 2 * U**3
    dtheta = np.pi / 2 * 3 * U**2 * WU
    C, v, tau = [], [], []
    for speed, deg in BRANCHES:
        q = 2 * Q_ZONE * theta / np.pi
        dq = 2 * Q_ZONE * dtheta / np.pi
        omega = 2 / np.pi * speed * Q_ZONE * np.sin(theta)
        vg = speed * np.cos(theta)
        C.append(deg * kB * einstein(omega) * q**2 * dq / (2 * np.pi**2))
        v.append(vg)
        tau.append(1 / (b * omega**2 + DEFECT * omega**4 + vg / cap))
    return pack(np.concatenate(C), np.concatenate(v), np.concatenate(tau))


def one_minus_A(x):
    safe = np.maximum(x, 1e-2)
    return np.where(x < 1e-2, x**2 / 3 - x**4 / 5 + x**6 / 7,
                    1 - np.arctan(safe) / safe)


def factor(D, m):
    q = Z * WIDTH / D
    gap = one_minus_A(np.outer(q, m.mfp))
    A = 1 - gap
    p = m.C / m.Ctot
    response = (A @ p)**2 / (gap @ (m.C / m.tau)) + A @ (p * m.tau) / m.Ctot
    return float(np.sum(WZ * m.k * q**2 * response))


def estimate(D, m):
    return m.k / np.sum(m.ki / (1 + m.mfp / D))


def threshold(func, m, level):
    return np.exp(brentq(lambda s: func(np.exp(s), m) - level,
                         np.log(1e-9), np.log(1e-2)))


def fourier_rise(D, k):
    return POWER * WIDTH / (np.pi * np.sqrt(2 * np.pi) * k * D)


def random_flights(D, m, walkers=80000, steps=200):
    """Peak factor from simulated phonon paths, using source-detector reciprocity."""
    rng = np.random.default_rng(7)
    sigma = D / WIDTH
    s2 = np.sqrt(2) * sigma
    first = np.cumsum(m.C) / m.Ctot
    later = np.cumsum(m.C / m.tau)
    later /= later[-1]
    pos = np.zeros((walkers, 3))
    tally = np.zeros(walkers)
    for step in range(steps):
        cdf = first if step == 0 else later
        i = np.minimum(np.searchsorted(cdf, rng.random(walkers)), len(cdf) - 1)
        length = m.mfp[i] * rng.exponential(size=walkers)
        n = rng.normal(size=(walkers, 3))
        n /= np.sqrt(np.sum(n**2, axis=1))[:, None]
        along = np.sum(pos * n, axis=1)
        off2 = np.sum(pos**2, axis=1) - along**2
        tally += (np.exp(-off2 / s2**2) / m.v[i]
                  * (erf((along + length) / s2) - erf(along / s2)))
        pos += length[:, None] * n
    tally *= m.k * np.sqrt(np.pi / 2) / (m.Ctot * sigma)
    # Paths still running are far away: add their diffusive return.
    r = np.sqrt(np.sum(pos**2, axis=1))
    tail = sigma * np.sqrt(np.pi / 2) * erf(r / s2) / r
    total = tally + tail
    return total.mean(), total.std() / np.sqrt(walkers), tail.mean()


# Calibrate the omega^2 scattering coefficient, then build the samples.
b = np.exp(brentq(lambda s: make_modes(np.exp(s)).k - K_TARGET,
                  np.log(1e-19), np.log(1e-14)))
bulk = make_modes(b)
capped = make_modes(b, CAP)
mean_v = np.sum(bulk.C * bulk.v) / bulk.Ctot
gray_mfp = 3 * bulk.k / (bulk.Ctot * mean_v)
gray = pack(np.array([bulk.Ctot]), np.array([mean_v]),
            np.array([gray_mfp / mean_v]))

order = np.argsort(bulk.mfp)
sorted_mfp = bulk.mfp[order]
share = (np.cumsum(bulk.ki[order]) - bulk.ki[order] / 2) / bulk.k


def accumulation(D):
    return np.interp(np.log(D), np.log(sorted_mfp), share)


def path_at(fraction):
    return np.exp(np.interp(fraction, share, np.log(sorted_mfp)))


# Conductivity by adaptive quadrature over frequency.
k_freq = 0.0
for speed, deg in BRANCHES:
    top = 2 / np.pi * speed * Q_ZONE

    def integrand(y):
        w = y * top
        q = 2 * Q_ZONE / np.pi * np.arcsin(y)
        vg = speed * np.sqrt(1 - y**2)
        return (deg * kB * einstein(w) * q**2 * vg * top
                / (6 * np.pi**2 * (b * w**2 + DEFECT * w**4)))
    k_freq += quad(integrand, 0, 1)[0]
assert abs(k_freq / bulk.k - 1) < 1e-5

# Fourier peak from the real-space Poisson integral, r in units of sigma.
D_test = 1e-7
sig = D_test / WIDTH
poisson = 2 * POWER / (bulk.k * sig) * quad(
    lambda r: r * np.exp(-r**2 / 2) / (2 * np.pi)**1.5, 0, 12)[0]
assert abs(poisson / fourier_rise(D_test, bulk.k) - 1) < 1e-8

# Angular average and suppression function from their definitions.
for x in (0.003, 0.5, 4.0):
    direct = quad(lambda mu: (x * mu)**2 / (1 + (x * mu)**2), 0, 1)[0]
    assert abs(direct / one_minus_A(np.array(x)) - 1) < 1e-7
half_x = brentq(lambda x: 3 * one_minus_A(np.array(x)) / x**2 - 0.5, 0.1, 10)

# Limits for a single mean free path.
large = 100 * gray_mfp
law = 4 / 15 * (gray_mfp * WIDTH / large)**2
assert abs((factor(large, gray) - 1) / law - 1) < 0.01
small = gray_mfp / 1000
ballistic = np.pi / 6 * np.sqrt(2 / np.pi) * WIDTH
assert abs(factor(small, gray) * small / gray_mfp / ballistic - 1) < 0.01

# Slow large-heater law caused by the uncapped long-path tail.
slope_sum = sum(deg * kB / (6 * np.pi**2 * speed * b) * np.sqrt(speed / b)
                for speed, deg in BRANCHES)
tail_integral = 3 * np.pi / (7 * np.sqrt(2))
root_mean = 2**0.25 * gamma(0.75) / np.sqrt(np.pi)
D0 = WIDTH * (tail_integral * root_mean * slope_sum / bulk.k)**2
huge = 0.02
assert abs((factor(huge, bulk) - 1) / np.sqrt(D0 / huge) - 1) < 0.02


def log_slope(func, D):
    return np.log(func(2 * D) / func(D)) / np.log(2)


slope_bulk = log_slope(lambda D: factor(D, bulk) - 1, huge)
slope_cap = log_slope(lambda D: factor(D, capped) - 1, 1e-3)
assert abs(slope_bulk + 0.5) < 0.01
assert abs(slope_cap + 2) < 0.02

# Full result against simulated phonon paths; 1 % allows for the far-tail closure.
F_walk, err_walk, tail_walk = random_flights(D_test, bulk)
F_test = factor(D_test, bulk)
assert err_walk < 0.03 * F_test
assert abs(F_walk - F_test) < 4 * err_walk + 0.01 * F_test

sizes = np.array([50, 100, 200, 500, 1000, 3000, 10000]) * 1e-9
F_all = np.array([factor(D, bulk) for D in sizes])
E_all = np.array([estimate(D, bulk) for D in sizes])
assert np.all(np.diff(F_all) < 0) and np.all(F_all > 1)
assert np.all(E_all / F_all > 0.5) and np.all(E_all / F_all < 2)

# Deleting all paths longer than D overshoots for small heaters and grows faster.
for D in (5e-8, 1e-7):
    assert 1 / accumulation(D) > factor(D, bulk)
slope_delete = log_slope(lambda D: 1 / accumulation(D), 5e-9)
slope_small = log_slope(lambda D: factor(D, bulk), 5e-9)
assert slope_delete < -2.5 and slope_small > -1.5

rise_bulk = F_test * fourier_rise(D_test, bulk.k)
rise_cap = factor(D_test, capped) * fourier_rise(D_test, capped.k)
assert abs(rise_cap / rise_bulk - 1) < 0.05

print(f"temperature {TEMP:.0f} K; power {POWER*1e6:.0f} uW")
print(f"sound speeds {BRANCHES[0][0]:.0f} (x1), {BRANCHES[1][0]:.0f} (x2) m/s")
print(f"zone radius {Q_ZONE*1e-9:.1f} 1/nm; defect coefficient {DEFECT:.1e} s^3")
print(f"fitted omega^2 coefficient b = {b:.3e} s")
print(f"conductivity: mode sum {bulk.k:.2f}, frequency integral {k_freq:.2f} W/(m K)")
print(f"acoustic heat capacity {bulk.Ctot:.3e} J/(m^3 K)")
print(f"heat-capacity mean speed {mean_v:.0f} m/s")
print(f"single average mean free path {gray_mfp*1e9:.0f} nm")
for f in (0.1, 0.5, 0.9):
    print(f"{100*f:.0f} % of k lies below mean free path {path_at(f)*1e9:.0f} nm")
print(f"suppression S = 1/2 at q*mfp = {half_x:.3f}")
print(f"small-heater coefficient F*D/mfp = {ballistic:.3f}")
print("D (nm) | k share mfp<D (%) | 1/share | Fourier rise (mK) | F | hand F"
      " | true rise (mK)")
for D, F, E in zip(sizes, F_all, E_all):
    T = 1e3 * fourier_rise(D, bulk.k)
    a = accumulation(D)
    print(f"{D*1e9:6.0f} | {100*a:6.2f} | {1/a:6.2f} | {T:8.3f} | "
          f"{F:6.3f} | {E:6.3f} | {F*T:8.3f}")
print(f"log slopes from 5 to 10 nm: 1/share {slope_delete:.2f}, F {slope_small:.2f}")
print(f"random flights at 100 nm: F = {F_walk:.3f} +- {err_walk:.3f}")
print(f"  of which far-tail closure {tail_walk:.3f}")
print("excess rise | D full (nm) | D hand (nm) | D single path (nm) | k share (%)")
for level in (1.1, 1.5, 2.0):
    d = threshold(factor, bulk, level)
    e = threshold(estimate, bulk, level)
    g = threshold(factor, gray, level)
    print(f"{100*(level-1):.0f} % | {d*1e9:.0f} | {e*1e9:.0f} | {g*1e9:.0f} | "
          f"{100*accumulation(d):.1f}")
print(f"large-heater law F-1 = sqrt(D0/D), D0 = {D0*1e9:.1f} nm")
print(f"log slope of F-1: uncapped {slope_bulk:.3f}, capped {slope_cap:.3f}")
print(f"path cap {CAP*1e6:.0f} um: conductivity {capped.k:.1f} W/(m K)")
for level in (1.1, 2.0):
    print(f"capped sample, {100*(level-1):.0f} % excess at D = "
          f"{threshold(factor, capped, level)*1e9:.0f} nm")
print(f"rise at 100 nm: uncapped {1e3*rise_bulk:.1f} mK, capped {1e3*rise_cap:.1f} mK")
print("all good")
```

It prints:

```
temperature 300 K; power 10 uW
sound speeds 8000 (x1), 4000 (x2) m/s
zone radius 11.0 1/nm; defect coefficient 2.0e-45 s^3
fitted omega^2 coefficient b = 2.038e-17 s
conductivity: mode sum 200.00, frequency integral 200.00 W/(m K)
acoustic heat capacity 8.715e+05 J/(m^3 K)
heat-capacity mean speed 1928 m/s
single average mean free path 357 nm
10 % of k lies below mean free path 142 nm
50 % of k lies below mean free path 987 nm
90 % of k lies below mean free path 29190 nm
suppression S = 1/2 at q*mfp = 1.374
small-heater coefficient F*D/mfp = 0.984
D (nm) | k share mfp<D (%) | 1/share | Fourier rise (mK) | F | hand F | true rise (mK)
    50 |   1.62 |  61.85 |  299.032 | 16.994 | 10.413 | 5081.887
   100 |   5.87 |  17.03 |  149.516 |  8.825 |  6.402 | 1319.525
   200 |  15.49 |   6.46 |   74.758 |  5.068 |  4.219 |  378.850
   500 |  35.22 |   2.84 |   29.903 |  2.884 |  2.713 |   86.241
  1000 |  50.24 |   1.99 |   14.952 |  2.119 |  2.101 |   31.687
  3000 |  69.64 |   1.44 |    4.984 |  1.531 |  1.573 |    7.630
 10000 |  83.12 |   1.20 |    1.495 |  1.253 |  1.293 |    1.874
log slopes from 5 to 10 nm: 1/share -2.83, F -1.16
random flights at 100 nm: F = 8.793 +- 0.026
  of which far-tail closure 0.033
excess rise | D full (nm) | D hand (nm) | D single path (nm) | k share (%)
10 % | 51659 | 77210 | 1233 | 92.5
50 % | 3295 | 3812 | 436 | 71.0
100 % | 1171 | 1170 | 258 | 53.4
large-heater law F-1 = sqrt(D0/D), D0 = 424.2 nm
log slope of F-1: uncapped -0.502, capped -2.000
path cap 10 um: conductivity 154.6 W/(m K)
capped sample, 10 % excess at D = 6551 nm
capped sample, 100 % excess at D = 637 nm
rise at 100 nm: uncapped 1319.5 mK, capped 1319.0 mK
all good
```
